# Screening of Koopmans corrections for extended Wannier orbitals, with the first correction: verification in Python

```python
"""
Koopmans-integral (KI) shift of a valence band for a Gaussian Wannier density.

Result under test (Hartree atomic units):
    shift = -alpha*K/2,   K = <n|f_Hxc|n>,
    alpha = <n|f_Hxc + f_Hxc chi f_Hxc|n>/K  ->  1/eps_inf for large spread.
n       : normalized Gaussian density, variance sigma^2 per axis, spread 3 sigma^2
f_Hxc   : Coulomb plus local spin-density exchange kernel
chi     : interacting density response; chi0 is the independent-electron response
Model chi0(q) = -(q^2/4 pi)/(g + kappa q^2), g = 1/(eps_inf-1), kappa = 1/k_TF^2.
h = f_x/(8 pi), eta = kappa+h, S = 1-1/eps_inf.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import erfc, erfcx, exp1
from pyscf import gto

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
pi = np.pi

# ---------------- model parameters ----------------
eps_inf = 10.0
r_s = 2.0
spread = 12.0
sigma0 = np.sqrt(spread / 3)
S = 1 - 1 / eps_inf
g = 1 / (eps_inf - 1)
n_total = 3 / (4 * pi * r_s**3)
n_spin = n_total / 2
k_fermi = (3 * pi**2 * n_total) ** (1 / 3)
k_tf = np.sqrt(4 * k_fermi / pi)
kappa = 1 / k_tf**2
c_x = -1.5 * (3 / (4 * pi)) ** (1 / 3)   # exchange energy density c_x n_spin^(4/3)
f_x = 4 / 9 * c_x * n_spin ** (-2 / 3)
h0 = f_x / (8 * pi)
eta0 = kappa + h0
assert eta0 > 0   # the model is stable against spin polarization


def coulomb_self(sigma):
    return 1 / (np.sqrt(pi) * sigma)


def density_square(sigma):
    return (4 * pi * sigma**2) ** -1.5


def alpha_closed(sigma, h):
    """Return alpha and the averaged charge and spin relaxation terms."""
    eta, big_g, q2 = kappa + h, 1 / S, 1 / (2 * sigma**2)

    def resolvent(c):
        t = sigma * np.sqrt(c / eta)
        return np.sqrt(pi) * t * erfcx(t) / c

    yc, ys = big_g / eta, g / eta
    charge = ((1 - h * yc) ** 2 * resolvent(big_g)
              + (h * h * q2 + 2 * h - h * h * yc) / eta)
    spin = h * h * (q2 - ys) / eta + h * h * ys**2 * resolvent(g)
    return 1 - (charge + spin) / (1 + 2 * h * q2), charge, spin


def alpha_large(sigma):
    return 1 / eps_inf + S**2 * eta0 / (2 * sigma**2)


# ---------------- Gaussian integrals against analytic-basis integrals --------
mol = gto.M(atom="H 0 0 0", basis={"H": [[0, [1 / (4 * sigma0**2), 1.0]]]},
            spin=1, verbose=0)
J_basis = float(np.ravel(mol.intor("int2e"))[0])
spread_basis = float(np.ravel(mol.intor("int1e_r2"))[0])
J0 = coulomb_self(sigma0)
assert abs(J_basis - J0) < 1e-9
assert abs(spread_basis - spread) < 1e-8


# ---------------- finite removal of the orbital against the quadratic law ----
def exchange_shift(sigma):
    """Exchange part of E(1)-E(0)-E'(1), orbital removed from uniform n_spin."""
    def integrand(r):
        d = (2 * pi * sigma**2) ** -1.5 * np.exp(-r * r / (2 * sigma**2))
        diff = n_spin ** (4 / 3) - (n_spin - d) ** (4 / 3)
        return 4 * pi * r * r * c_x * (diff - 4 / 3 * n_spin ** (1 / 3) * d)
    return quad(integrand, 0, 9 * sigma, epsabs=1e-12, limit=200)[0]


K_x = f_x * density_square(sigma0)
K0 = J0 + K_x
peak_ratio = (2 * pi * sigma0**2) ** -1.5 / n_spin
assert peak_ratio < 1
bare_finite = -J0 / 2 + exchange_shift(sigma0)
bare_quadratic = -K0 / 2
assert abs(bare_finite / bare_quadratic - 1) < 0.02   # cubic term is neglected
wide = 3 * sigma0
ratio_wide = exchange_shift(wide) / (-f_x * density_square(wide) / 2)
assert abs(ratio_wide - 1) < 0.005


# ---------------- relaxed curvature: self-consistent lattice -----------------
sites = 8
index = np.arange(sites)
distance = np.abs(index[:, None] - index[None, :])
distance = np.minimum(distance, sites - distance)
hop = -1.0 * (distance == 1) + np.diag(1.5 * (-1.0) ** index)
repulsion = 1 / (1.0 + distance)
c_lat = -0.3
orbital = np.zeros((2, sites))
orbital[0, [0, 1, 2]] = [0.1, 0.8, 0.1]


def lattice_scf(delta):
    dens = np.full((2, sites), 0.5)
    for _ in range(600):
        total = dens + delta * orbital
        pot = repulsion @ total.sum(axis=0) + 4 / 3 * c_lat * total ** (1 / 3)
        levels, states, new, one_body = [], [], [], 0.0
        for s in range(2):
            e, c = np.linalg.eigh(hop + np.diag(pot[s]))
            occ = c[:, :sites // 2]
            levels.append(e)
            states.append(c)
            new.append(np.sum(occ**2, axis=1))
            one_body += np.sum(occ * (hop @ occ))
        new = np.array(new)
        change = np.max(np.abs(new - dens))
        if change < 1e-12:
            break
        dens = dens + 0.4 * (new - dens)
    assert change < 1e-10
    total = new + delta * orbital
    charge = total.sum(axis=0)
    energy = (one_body + charge @ repulsion @ charge / 2
              + c_lat * np.sum(total ** (4 / 3)))
    return energy, new, levels, states


step = 0.003
E_mid, dens0, levels0, states0 = lattice_scf(0.0)
curv_scf = (lattice_scf(step)[0] - 2 * E_mid + lattice_scf(-step)[0]) / step**2
chi0_lat = np.zeros((2 * sites, 2 * sites))
for s in range(2):
    block = slice(s * sites, (s + 1) * sites)
    for o in range(sites // 2):
        for u in range(sites // 2, sites):
            pair = states0[s][:, o] * states0[s][:, u]
            gap = levels0[s][o] - levels0[s][u]
            chi0_lat[block, block] += 2 * np.outer(pair, pair) / gap
kernel = (np.kron(np.ones((2, 2)), repulsion)
          + np.diag(4 / 9 * c_lat * dens0.ravel() ** (-2 / 3)))
chi_lat = np.linalg.solve(np.eye(2 * sites) - chi0_lat @ kernel, chi0_lat)
vec = orbital.ravel()
curv_bare = vec @ kernel @ vec
curv_formula = vec @ (kernel + kernel @ chi_lat @ kernel) @ vec
assert abs(curv_scf / curv_formula - 1) < 1e-4
assert abs(curv_scf / curv_bare - 1) > 0.01   # relaxation is really present


# ---------------- closed alpha against the spin-matrix definition ------------
def alpha_direct(sigma, fx):
    def integrand(x, screened):
        q = x / sigma
        v = 4 * pi / q**2
        F = v * np.ones((2, 2)) + fx * np.eye(2)
        if screened:
            chi0 = -(q * q / (4 * pi)) / (g + kappa * q * q)
            F = F @ np.linalg.inv(np.eye(2) - chi0 / 2 * F)
        return q * q * np.exp(-x * x) * F[0, 0]
    top = quad(integrand, 0, 8, args=(True,), epsrel=1e-10, limit=200)[0]
    bottom = quad(integrand, 0, 8, args=(False,), epsrel=1e-10, limit=200)[0]
    return top / bottom


for sigma in (sigma0, 4.0, 10.0, 60.0):
    assert abs(alpha_direct(sigma, f_x) - alpha_closed(sigma, h0)[0]) < 1e-7
    assert abs(alpha_direct(sigma, 0.0) - alpha_closed(sigma, 0.0)[0]) < 1e-7
coef_direct = (alpha_direct(60.0, f_x) - 1 / eps_inf) * 60.0**2
coef_formula = S**2 * eta0 / 2
assert abs(coef_direct / coef_formula - 1) < 0.01
assert abs(alpha_direct(200.0, f_x) - 1 / eps_inf) < 1e-4


# ---------------- lattice-periodic modulation of a wide density --------------
G_mod = 2 * pi / 5.0   # density factor 1 + cos(G_mod x)


def modulation_excess(sigma):
    """Relative change of the Coulomb self-energy caused by the modulation."""
    def integrand(z):
        u = (z * sigma) ** 2
        def gauss(y):
            return np.exp(-(y * sigma) ** 2 / 2)
        amp = gauss(z) + 0.5 * (gauss(z - G_mod) + gauss(z + G_mod))
        return amp**2 * np.exp(u) * exp1(u) / pi
    edges = [0, G_mod / 2, G_mod, G_mod + 8 / sigma]
    value = sum(quad(integrand, a, b, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    return value / coulomb_self(sigma) - 1


excess = {s: modulation_excess(s) for s in (4.0, 8.0)}
assert abs(excess[8.0] / (0.5 / (2 * 64 * G_mod**2)) - 1) < 0.02
assert 3.7 < excess[4.0] / excess[8.0] < 4.3


# ---------------- local fields: cubic lattice of polarizable points ----------
grid = np.arange(-3, 4)
cells = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T.astype(float)
R = cells[np.any(cells != 0, axis=1)]
split = 2.0
r = np.linalg.norm(R, axis=1)
tail = 2 * split / np.sqrt(pi) * np.exp(-(split * r) ** 2)
B = erfc(split * r) / r**3 + tail / r**2
C = 3 * erfc(split * r) / r**5 + tail * (2 * split**2 + 3 / r**2) / r**2
T_real = C[:, None, None] * R[:, :, None] * R[:, None, :] - B[:, None, None] * np.eye(3)


def dipole_sum(q):
    """Fourier-transformed dipole tensor, lattice constant 1, by Ewald's method."""
    short = (np.cos(q @ R.T) @ T_real.reshape(len(R), 9)).reshape(-1, 3, 3)
    long = np.zeros_like(short)
    for cell in cells:
        p = q + 2 * pi * cell
        p2 = np.sum(p * p, axis=1)
        w = 4 * pi * np.exp(-p2 / (4 * split**2)) / p2
        long += w[:, None, None] * p[:, :, None] * p[:, None, :]
    return short - long + 4 * split**3 / (3 * np.sqrt(pi)) * np.eye(3)


polarizability = 0.5 * 3 / (4 * pi)
eps_lattice = (1 + 2 * 0.5) / (1 - 0.5)   # Clausius-Mossotti
mid = np.arange(0.2, 3.2, 0.4)
X = np.array(np.meshgrid(mid, mid, mid)).reshape(3, -1).T
X2 = np.sum(X * X, axis=1)
weight = np.exp(-X2) / X2
unit = X / np.sqrt(X2)[:, None]


def alpha_dipoles(sigma):
    T = dipole_sum(X / sigma)
    assert np.max(np.abs(np.trace(T, axis1=1, axis2=2))) < 1e-6
    M = np.linalg.inv(np.eye(3) / polarizability - T)
    relaxed = 4 * pi * np.einsum("ni,nij,nj->n", unit, M, unit)
    return 1 - np.sum(weight * relaxed) / np.sum(weight)


alpha_dip = {s: alpha_dipoles(s) for s in (2.0, 4.0, 8.0)}
dev = {s: a - 1 / eps_lattice for s, a in alpha_dip.items()}
assert abs(dev[8.0]) < 2e-3
assert 3.5 < dev[4.0] / dev[8.0] < 4.5

# ---------------- worked example ----------------
alpha0, charge0, spin0 = alpha_closed(sigma0, h0)
alpha_hartree = alpha_closed(sigma0, 0.0)[0]
shift0 = -alpha0 * K0 / 2
print(f"eps_inf = {eps_inf:.1f}, 1/eps_inf = {1/eps_inf:.4f}, S = {S:.4f}")
print(f"r_s = {r_s:.2f} bohr, spread = {spread:.2f} bohr^2, sigma = {sigma0:.4f} bohr")
print(f"spin density n_s = {n_spin:.6f} bohr^-3")
print(f"orbital peak density / n_s = {peak_ratio:.4f}")
print(f"Fermi wavevector = {k_fermi:.4f} bohr^-1")
print(f"Thomas-Fermi wavevector = {k_tf:.4f} bohr^-1")
print(f"g = {g:.4f}, G = 1/S = {1/S:.4f}")
print(f"exchange kernel f_x = {f_x:.4f} hartree bohr^3")
print(f"kappa = {kappa:.4f}, h = {h0:.4f}, eta = {eta0:.4f} bohr^2")
print(f"mean q^2 = {1/(2*sigma0**2):.4f} bohr^-2")
print(f"Coulomb self-repulsion integral J (twice the electrostatic energy) = {J0*HARTREE_EV:.4f} eV")
print(f"J from Gaussian-basis integral = {J_basis*HARTREE_EV:.4f} eV")
print(f"exchange part of K = {K_x*HARTREE_EV:.4f} eV")
print(f"K = {K0*HARTREE_EV:.4f} eV")
print(f"unscreened shift, quadratic = {bare_quadratic*HARTREE_EV:.4f} eV")
print(f"unscreened shift, finite removal = {bare_finite*HARTREE_EV:.4f} eV")
print(f"charge relaxation average = {charge0:.5f}")
print(f"spin relaxation average = {spin0:.5f}")
print(f"denominator 1+2h<q^2> = {1+2*h0/(2*sigma0**2):.5f}")
print(f"alpha = {alpha0:.4f}")
print(f"alpha, Hartree kernel only = {alpha_hartree:.4f}")
print(f"alpha, large-orbital formula = {alpha_large(sigma0):.4f}")
print(f"VALENCE-BAND SHIFT = {shift0*HARTREE_EV:.4f} eV = {shift0:.5f} hartree")
print(f"shift, Hartree kernel only = {-alpha_hartree*J0/2*HARTREE_EV:.4f} eV")
print(f"shift if alpha = 1/eps_inf = {-K0/(2*eps_inf)*HARTREE_EV:.4f} eV")
print("spread (bohr^2) | sigma (bohr) | alpha | large-orbital alpha | shift (eV)")
for sigma in (2.0, 3.0, 4.0, 6.0, 10.0, 20.0, 60.0):
    a = alpha_closed(sigma, h0)[0]
    K = coulomb_self(sigma) + f_x * density_square(sigma)
    print(f"{3*sigma**2:9.1f} | {sigma:5.1f} | {a:.5f} | {alpha_large(sigma):.5f}"
          f" | {-a*K/2*HARTREE_EV:.5f}")
print(f"(alpha-1/eps_inf) sigma^2 at sigma = 60 bohr: {coef_direct:.5f} bohr^2")
print(f"predicted coefficient S^2 eta/2 = {coef_formula:.5f} bohr^2")
print(f"lattice SCF curvature: bare {curv_bare:.6f}, relaxed {curv_scf:.6f},"
      f" response formula {curv_formula:.6f} (hopping units)")
print("modulated density, period 5 bohr: relative excess of J")
for s, value in excess.items():
    print(f"  sigma = {s:.1f} bohr: {value:.6f}")
print(f"dipole lattice: Clausius-Mossotti 1/eps = {1/eps_lattice:.5f}")
for s, value in alpha_dip.items():
    print(f"  sigma = {s:.1f} lattice constants: coarse-grid estimate of alpha = {value:.6f}")
print("every check passed")
```

Output:

```
eps_inf = 10.0, 1/eps_inf = 0.1000, S = 0.9000
r_s = 2.00 bohr, spread = 12.00 bohr^2, sigma = 2.0000 bohr
spin density n_s = 0.014921 bohr^-3
orbital peak density / n_s = 0.5319
Fermi wavevector = 0.9596 bohr^-1
Thomas-Fermi wavevector = 1.1053 bohr^-1
g = 0.1111, G = 1/S = 1.1111
exchange kernel f_x = -6.8237 hartree bohr^3
kappa = 0.8185, h = -0.2715, eta = 0.5470 bohr^2
mean q^2 = 0.1250 bohr^-2
Coulomb self-repulsion integral J (twice the electrostatic energy) = 7.6762 eV
J from Gaussian-basis integral = 7.6762 eV
exchange part of K = -0.5210 eV
K = 7.1552 eV
unscreened shift, quadratic = -3.5776 eV
unscreened shift, finite removal = -3.5577 eV
charge relaxation average = 0.80272
spin relaxation average = 0.00942
denominator 1+2h<q^2> = 0.93212
alpha = 0.1287
alpha, Hartree kernel only = 0.1666
alpha, large-orbital formula = 0.1554
VALENCE-BAND SHIFT = -0.4605 eV = -0.01692 hartree
shift, Hartree kernel only = -0.6396 eV
shift if alpha = 1/eps_inf = -0.3578 eV
spread (bohr^2) | sigma (bohr) | alpha | large-orbital alpha | shift (eV)
     12.0 |   2.0 | 0.12872 | 0.15538 | -0.46050
     27.0 |   3.0 | 0.11794 | 0.12461 | -0.29268
     48.0 |   4.0 | 0.11144 | 0.11385 | -0.21022
    108.0 |   6.0 | 0.10561 | 0.10615 | -0.13409
    300.0 |  10.0 | 0.10214 | 0.10222 | -0.07819
   1200.0 |  20.0 | 0.10055 | 0.10055 | -0.03857
  10800.0 |  60.0 | 0.10006 | 0.10006 | -0.01280
(alpha-1/eps_inf) sigma^2 at sigma = 60 bohr: 0.22130 bohr^2
predicted coefficient S^2 eta/2 = 0.22153 bohr^2
lattice SCF curvature: bare 0.722526, relaxed 0.701987, response formula 0.701987 (hopping units)
modulated density, period 5 bohr: relative excess of J
  sigma = 4.0 bohr: 0.010422
  sigma = 8.0 bohr: 0.002486
dipole lattice: Clausius-Mossotti 1/eps = 0.25000
  sigma = 2.0 lattice constants: coarse-grid estimate of alpha = 0.247073
  sigma = 4.0 lattice constants: coarse-grid estimate of alpha = 0.249287
  sigma = 8.0 lattice constants: coarse-grid estimate of alpha = 0.249823
every check passed
```
